# Neutral fraction of a negative-U dangling bond at the midpoint Fermi level: test program

```python
"""Neutral fraction of a negative-U dangling bond at the midpoint Fermi level.

Result under test: f0 = 1 / (1 + exp(|U| / 2kT)) for U < 0.
The site holds 0, 1 or 2 electrons (D+, D0, D-); D0 has two spin states.
U   = G(0) + G(2) - 2 G(1), from relaxed free energies without spin weight
M   = (G(2) - G(0)) / 2, the midpoint of the two charge-transition levels
U_C = bare repulsion; L = relaxation energy of each charged state
The populations are obtained by diagonalizing a site coupled to a vibration.
Energies are in eV unless a name or comment says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K_B = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9

# Chosen model parameters of the defect
U_C, L, quantum = 0.6, 0.5, 0.05
# Rough values for a silicon channel under a hafnium-based gate stack
gap, band_density = 1.1, 2.0e19          # eV, cm^-3 (both bands)
site_density = 1.0e12                    # cm^-2
T_room, T_hot = 300.0, 400.0             # K
kT = K_B * T_room
midpoint = gap / 2
site_energy = midpoint - U_C / 2
U = U_C - 2 * L
absU = abs(U)


def populations(mu, thermal, relax=L, n_vib=60, spin_penalty=0.0):
    """Thermal weights of D+, D0, D- from the full Hamiltonian."""
    one, occ = np.eye(2), np.diag([0.0, 1.0])
    up, down = np.kron(occ, one), np.kron(one, occ)
    number = up + down
    electronic = ((site_energy - mu) * number + U_C * up @ down
                  + spin_penalty * down @ (np.eye(4) - up))
    lower = np.diag(np.sqrt(np.arange(1.0, n_vib)), 1)
    coupling = np.sqrt(relax * quantum)
    H = (np.kron(electronic, np.eye(n_vib))
         + quantum * np.kron(np.eye(4), np.diag(np.arange(n_vib)))
         - coupling * np.kron(number - np.eye(4), lower + lower.T))
    energy, vectors = np.linalg.eigh(H)
    weight = np.exp(-(energy - energy[0]) / thermal)
    site_weight = (vectors**2 @ weight).reshape(4, n_vib).sum(axis=1)
    site_weight /= site_weight.sum()
    return np.array([site_weight[0], site_weight[1] + site_weight[2],
                     site_weight[3]])


def neutral_law(signed_U, thermal):
    return 1 / (1 + np.exp(-signed_U / (2 * thermal)))


# Midpoint law, both temperatures, both signs of U, and basis convergence
pop_room = populations(midpoint, kT)
pop_hot = populations(midpoint, K_B * T_hot)
f_room, f_hot = pop_room[1], pop_hot[1]
assert np.isclose(f_room, neutral_law(U, kT), rtol=1e-7)
assert np.isclose(f_hot, neutral_law(U, K_B * T_hot), rtol=1e-7)
assert np.isclose(pop_room[0], pop_room[2], rtol=1e-7)
weak_L = 0.1
U_positive = U_C - 2 * weak_L
f_positive = populations(midpoint, kT, relax=weak_L)[1]
assert np.isclose(f_positive, neutral_law(U_positive, kT), rtol=1e-7)
basis_shift = abs(populations(midpoint, kT, n_vib=90)[1] / f_room - 1)
assert basis_shift < 1e-7

# Removing one spin state of D0 must spoil the cancellation
f_one_spin = populations(midpoint, kT, spin_penalty=5.0)[1]
assert np.isclose(f_one_spin, 1 / (1 + 2 * np.exp(absU / (2 * kT))), rtol=1e-7)

# Dependence on Fermi level, maximum and half width
boost = np.exp(absU / (2 * kT))
for shift in (-0.2, -0.07, 0.03, 0.1):
    found = populations(midpoint + shift, kT)[1]
    assert np.isclose(found, 1 / (1 + boost * np.cosh(shift / kT)), rtol=1e-7)
    assert found < f_room
half_width = brentq(lambda s: populations(midpoint + s, kT)[1] / f_room - 0.5,
                    0.0, 0.2, xtol=1e-10)
assert np.isclose(half_width, kT * np.arccosh(2 + 1 / boost), rtol=1e-6)
offset = 0.1
offset_factor = populations(midpoint + offset, kT)[1] / f_room

# Fermi levels of equal population, compared with the transition levels
level_plus, level_minus = midpoint + absU / 2, midpoint - absU / 2


def log_ratio(mu, first, second):
    pop = populations(mu, kT)
    return np.log(pop[first] / pop[second])


equal_plus = brentq(log_ratio, 0.6, 0.9, args=(0, 1), xtol=1e-10)
equal_minus = brentq(log_ratio, 0.2, 0.5, args=(1, 2), xtol=1e-10)
assert np.isclose(equal_plus, level_plus - kT * np.log(2), atol=1e-7)
assert np.isclose(equal_minus, level_minus + kT * np.log(2), atol=1e-7)
assert np.isclose((equal_plus + equal_minus) / 2, midpoint, atol=1e-7)

# Charge response and apparent activation energy by finite differences
step = 1e-4
electrons = [populations(midpoint + s, kT) @ [0, 1, 2] for s in (-step, step)]
response = (electrons[1] - electrons[0]) / (2 * step)
assert np.isclose(response, (1 - f_room) / kT, rtol=1e-4)
beta, db = 1 / kT, 0.01
logs = [np.log(populations(midpoint, 1 / (beta + s))[1]) for s in (-db, db)]
activation = -(logs[1] - logs[0]) / (2 * db)
assert np.isclose(activation, absU / 2 * (1 - f_room), rtol=1e-5)

# Neutral vibration 10 percent softer: explicit level sum against free energy
soft = 0.9 * quantum
levels = np.arange(2000) + 0.5
z_charged = np.exp(-quantum * levels / kT).sum()
z_neutral = 2 * np.exp(-absU / (2 * kT)) * np.exp(-soft * levels / kT).sum()
f_soft = z_neutral / (2 * z_charged + z_neutral)
vib_free = [kT * np.log(2 * np.sinh(w / (2 * kT))) for w in (quantum, soft)]
U_free = U + 2 * (vib_free[0] - vib_free[1])
assert np.isclose(f_soft, neutral_law(U_free, kT), rtol=1e-9)

# Gaussian spread of U at fixed midpoint
nodes, gauss = np.polynomial.hermite_e.hermegauss(60)
gauss = gauss / gauss.sum()
U_spread = 0.05
spread_factor = gauss @ neutral_law(U + U_spread * nodes, kT) / f_room
assert np.isclose(spread_factor, np.exp(U_spread**2 / (8 * kT**2)), rtol=0.01)

# Random potential of charged neighbours, with image charges in a metal gate
interlayer, high_k = 1.0, 2.0            # nm
permittivity, closest = 8.0, 1.0         # relative, nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / permittivity
image = 2 * (interlayer + high_k)
density_nm = site_density * 1e-14


def potential(r):
    return coulomb * (1 / r - 1 / np.hypot(r, image))


variance = 2 * np.pi * density_nm * quad(lambda r: r * potential(r)**2,
                                         closest, np.inf)[0]
sigma = np.sqrt(variance)
rng = np.random.default_rng(7)
n_charge, n_sample = 50, 40000
outer2 = closest**2 + n_charge / (np.pi * density_nm)
radii = np.sqrt(rng.uniform(closest**2, outer2, (n_sample, n_charge)))
signs = rng.choice([-1.0, 1.0], (n_sample, n_charge))
sampled = (signs * potential(radii)).sum(axis=1)
# Sampling noise of the variance is a few percent
assert np.isclose(sampled.var(), variance, rtol=0.1)
disorder_factor = gauss @ (1 / (1 + boost * np.cosh(sigma * nodes / kT))) / f_room

# Exchange with silicon: capture and emission through both bands
cross_section, velocity = 1e-15, 1e7     # cm^2, cm/s
capture = cross_section * velocity
carriers = band_density * np.exp(-gap / (2 * kT))


def emission(depth):
    return capture * band_density * np.exp(-depth / kT)


plus_to_0 = capture * carriers + 2 * emission(level_plus)
zero_to_plus = capture * carriers + emission(gap - level_plus) / 2
zero_to_minus = capture * carriers + emission(level_minus) / 2
minus_to_0 = capture * carriers + 2 * emission(gap - level_minus)
rates = np.array([[-plus_to_0, zero_to_plus, 0.0],
                  [plus_to_0, -zero_to_plus - zero_to_minus, minus_to_0],
                  [0.0, zero_to_minus, -minus_to_0]])
eigenvalues, modes = np.linalg.eig(rates)
order = np.argsort(np.abs(eigenvalues))
steady = np.real(modes[:, order[0]])
steady /= steady.sum()
assert np.isclose(steady[1], f_room, rtol=1e-6)
time_silicon = 1 / abs(eigenvalues[order[1]])
assert np.isclose(time_silicon,
                  1 / (capture * carriers * (1 + 2 / boost)), rtol=1e-6)

# Classical barrier for D+ to capture a conduction electron
released = gap - level_plus
crossing = brentq(lambda q: L * (q - 1)**2 + released - L * q**2, -5, 5)
barrier = L * (crossing - 1)**2
assert np.isclose(barrier, (L - released)**2 / (4 * L), rtol=1e-8)
barrier_slowing = np.exp(barrier / kT)

# Tunnelling to the gate: decay estimate against a wave-matching calculation
layers = [(high_k, 2.0, 0.2), (interlayer, 3.7, 0.4)]  # nm, eV, mass
exponent, psi, flux = 0.0, 1.0 + 0j, 1j * np.sqrt(2 * 5.0 / HARTREE)
for thickness, height, mass in layers:
    decay = np.sqrt(2 * mass * height / HARTREE)
    x = decay * thickness / BOHR_NM
    exponent += 2 * x
    psi, flux = (np.cosh(x) * psi - mass / decay * np.sinh(x) * flux,
                 np.cosh(x) * flux - decay / mass * np.sinh(x) * psi)
# Wave matching at the layer edges changes the rate by a factor of order one
assert abs(np.log(abs(psi)**2) - exponent) < 2.0
attempt = 1e13                           # s^-1, rough
time_gate = 1 / (attempt * np.exp(-exponent) * 2 / boost)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Bare repulsion U_C", U_C, "eV")
show("Relaxation energy L of each charged state", L, "eV")
show("Vibration quantum", quantum, "eV")
show("Effective correlation U", U, "eV")
show("Temperature, room", T_room, "K")
show("Temperature, hot", T_hot, "K")
show("kT at room temperature", kT, "eV")
show("kT at hot temperature", K_B * T_hot, "eV")
show("Silicon gap, rough", gap, "eV")
show("Midpoint above valence edge", midpoint, "eV")
show("Level (+/0) above valence edge", level_plus, "eV")
show("Level (0/-) above valence edge", level_minus, "eV")
show("Equal D+ and D0 populations at", equal_plus, "eV")
show("Equal D0 and D- populations at", equal_minus, "eV")
show("|U|/2kT, room", absU / (2 * kT))
show("|U|/2kT, hot", absU / (2 * K_B * T_hot))
show("Neutral fraction, room, diagonalization", f_room)
show("Neutral fraction, room, formula", neutral_law(U, kT))
show("Neutral fraction, hot, diagonalization", f_hot)
show("Neutral fraction, hot, formula", neutral_law(U, K_B * T_hot))
show("D+ fraction, room", pop_room[0], digits=6)
show("D- fraction, room", pop_room[2], digits=6)
show("Relative shift, 60 to 90 vibration states", basis_shift, digits=2)
show("Neutral fraction with one spin state only", f_one_spin)
show("Comparison case, positive U", U_positive, "eV")
show("Neutral fraction for positive U", f_positive, digits=6)
show("Site density, rough", site_density, "cm^-2")
show("Neutral site density, room", f_room * site_density, "cm^-2", 3)
show("Neutral site density, hot", f_hot * site_density, "cm^-2", 3)
show("Offset from midpoint that halves f0", half_width, "eV")
show("Electron number response at midpoint", response, "per eV")
show("Apparent activation energy of f0", activation, "eV")
show("Fermi-level offset tried", offset, "eV")
show("Factor on f0 from this offset", offset_factor, digits=3)
show("Interlayer thickness, rough", interlayer, "nm")
show("High-k thickness, rough", high_k, "nm")
show("Relative permittivity, rough", permittivity)
show("Closest distance of charges, rough", closest, "nm")
show("Random potential, standard deviation", sigma, "eV", 2)
show("Factor on f0 from random potential, if Gaussian", disorder_factor, digits=2)
show("Spread of U, standard deviation", U_spread, "eV")
show("Factor on f0 from spread of U", spread_factor, digits=3)
show("Softer neutral vibration quantum", soft, "eV")
show("Factor on f0 from softer vibration", f_soft / f_room, digits=3)
show("Band density of states, rough", band_density, "cm^-3")
show("Capture cross-section, rough", cross_section, "cm^2")
show("Thermal velocity, rough", velocity, "cm/s")
show("Carrier density at midgap Fermi level", carriers, "cm^-3", 2)
show("Neutral fraction from rate matrix", steady[1])
show("Slowest relaxation time via silicon", time_silicon * 1e3, "ms", 2)
show("Capture barrier of D+", barrier, "eV", 3)
show("Slowing factor from capture barrier", barrier_slowing, digits=2)
show("Interlayer barrier, rough", layers[1][1], "eV")
show("High-k barrier, rough", layers[0][1], "eV")
show("Interlayer tunnelling mass, rough", layers[1][2], "electron masses")
show("High-k tunnelling mass, rough", layers[0][2], "electron masses")
show("Tunnelling attempt rate, rough", attempt, "s^-1")
show("Gate exchange time without lattice relaxation", time_gate, "s", 1)
print("success")
```

Output:

```
Bare repulsion U_C: 0.6 eV
Relaxation energy L of each charged state: 0.5 eV
Vibration quantum: 0.05 eV
Effective correlation U: -0.4 eV
Temperature, room: 300 K
Temperature, hot: 400 K
kT at room temperature: 0.02585 eV
kT at hot temperature: 0.03447 eV
Silicon gap, rough: 1.1 eV
Midpoint above valence edge: 0.55 eV
Level (+/0) above valence edge: 0.75 eV
Level (0/-) above valence edge: 0.35 eV
Equal D+ and D0 populations at: 0.7321 eV
Equal D0 and D- populations at: 0.3679 eV
|U|/2kT, room: 7.736
|U|/2kT, hot: 5.802
Neutral fraction, room, diagonalization: 0.0004365
Neutral fraction, room, formula: 0.0004365
Neutral fraction, hot, diagonalization: 0.003012
Neutral fraction, hot, formula: 0.003012
D+ fraction, room: 0.499782
D- fraction, room: 0.499782
Relative shift, 60 to 90 vibration states: 2.9e-15
Neutral fraction with one spin state only: 0.0002183
Comparison case, positive U: 0.4 eV
Neutral fraction for positive U: 0.999564
Site density, rough: 1e+12 cm^-2
Neutral site density, room: 4.36e+08 cm^-2
Neutral site density, hot: 3.01e+09 cm^-2
Offset from midpoint that halves f0: 0.03405 eV
Electron number response at midpoint: 38.66 per eV
Apparent activation energy of f0: 0.1999 eV
Fermi-level offset tried: 0.1 eV
Factor on f0 from this offset: 0.0418
Interlayer thickness, rough: 1 nm
High-k thickness, rough: 2 nm
Relative permittivity, rough: 8
Closest distance of charges, rough: 1 nm
Random potential, standard deviation: 0.038 eV
Factor on f0 from random potential, if Gaussian: 0.61
Spread of U, standard deviation: 0.05 eV
Factor on f0 from spread of U: 1.59
Softer neutral vibration quantum: 0.045 eV
Factor on f0 from softer vibration: 1.14
Band density of states, rough: 2e+19 cm^-3
Capture cross-section, rough: 1e-15 cm^2
Thermal velocity, rough: 1e+07 cm/s
Carrier density at midgap Fermi level: 1.2e+10 cm^-3
Neutral fraction from rate matrix: 0.0004365
Slowest relaxation time via silicon: 8.7 ms
Capture barrier of D+: 0.0112 eV
Slowing factor from capture barrier: 1.5
Interlayer barrier, rough: 3.7 eV
High-k barrier, rough: 2 eV
Interlayer tunnelling mass, rough: 0.4 electron masses
High-k tunnelling mass, rough: 0.2 electron masses
Tunnelling attempt rate, rough: 1e+13 s^-1
Gate exchange time without lattice relaxation: 1e+01 s
success
```
